# Andreev Levels of a Resonant Level between Two Superconductors

## Problem

A single spin-degenerate level of energy $\varepsilon_0$, measured from the Fermi energy, is coupled to two s-wave superconductors, $\alpha=L,R$. There is no magnetic field and, at first, no Coulomb repulsion on the level. The Hamiltonian is

$$
H=\varepsilon_0\sum_\sigma d_\sigma^\dagger d_\sigma+\sum_{\alpha k\sigma}\xi_k c^\dagger_{\alpha k\sigma}c_{\alpha k\sigma}
+\sum_{\alpha k}\left(\Delta e^{i\phi_\alpha}c^\dagger_{\alpha k\uparrow}c^\dagger_{\alpha,-k\downarrow}+\text{h.c.}\right)
+V\sum_{\alpha k\sigma}\left(d^\dagger_\sigma c_{\alpha k\sigma}+\text{h.c.}\right),
$$

with $V$ real, $\phi_L=\phi/2$ and $\phi_R=-\phi/2$. Each lead has a constant normal density of states $\nu$ per spin over a band much wider than all other energies and symmetric about the Fermi energy. Define $\Gamma_\alpha=\pi\nu V^2$ and $\Gamma=\Gamma_L+\Gamma_R$. With normal leads the level would have half width $\Gamma$ and full width $2\Gamma$.

1. Find the equation for the levels with $|E|<\Delta$, and show how many there are.
2. Set $\varepsilon_0=0$. Find the positive level for $\Gamma\ll\Delta$ and for $\Gamma\gg\Delta$, each with its first correction, and show how it moves in between.
3. Take $\Delta=0.2$ meV and $\Gamma=0.02$, $0.2$ and $2$ meV. Compute the level at $\phi=0$ and $\phi=\pi/2$.
4. Estimate to first order how a repulsion $U=2$ meV on the dot changes the level, and decide for which $\Gamma$ the noninteracting model can be used.

## Hints

- Use the spinors $(d_\uparrow,d_\downarrow^\dagger)$ and $(c_{k\uparrow},c^\dagger_{-k\downarrow})$. Tunnelling then carries a Pauli matrix $\tau_3$, because reordering the spin-down operators changes a sign.
- The lead matrix squares to a number, which makes its resolvent easy to write down.
- To count the roots, write the level equation as a sum of terms that do not decrease with $E>0$.
- On resonance, keep $s=\sqrt{\Delta^2-E^2}$ as a symbol and ask how large it is in each limit.
- For the repulsion, find how adding one quasiparticle changes the occupations and the pair amplitude of the dot.

## Solution

### 1. The level equation

In the spinor basis each lead state has the matrix

$$
h_{\alpha k}=\xi_k\tau_3+\Delta P_\alpha,\qquad P_\alpha=\cos\phi_\alpha\,\tau_1-\sin\phi_\alpha\,\tau_2 .
$$

The upper right element of $P_\alpha$ is $e^{i\phi_\alpha}$, as required. The eigenvalue equations are

$$
E\psi_d=\varepsilon_0\tau_3\psi_d+V\tau_3\sum_{\alpha k}\psi_{\alpha k},\qquad
E\psi_{\alpha k}=h_{\alpha k}\psi_{\alpha k}+V\tau_3\psi_d .
$$

Since $\tau_3$ anticommutes with $P_\alpha$ and $P_\alpha^2=1$, we have $h_{\alpha k}^2=\xi_k^2+\Delta^2$. Therefore

$$
(E-h_{\alpha k})^{-1}=\frac{E+h_{\alpha k}}{E^2-\xi_k^2-\Delta^2}=-\frac{E+h_{\alpha k}}{\xi_k^2+s^2},\qquad s=\sqrt{\Delta^2-E^2}>0 .
$$

The inverse exists everywhere inside the gap, so a state there must have $\psi_d\neq0$. Eliminating $\psi_{\alpha k}$ gives $(E-\varepsilon_0\tau_3-\Sigma)\psi_d=0$, where

$$
\Sigma=V^2\sum_{\alpha k}\tau_3(E-h_{\alpha k})^{-1}\tau_3
=-\nu V^2\sum_\alpha\int d\xi\,\frac{E+\xi\tau_3-\Delta P_\alpha}{\xi^2+s^2}.
$$

The two factors $\tau_3$ have reversed the sign of $P_\alpha$. The term odd in $\xi$ vanishes by band symmetry, and $\int d\xi/(\xi^2+s^2)=\pi/s$. With $\Gamma_L=\Gamma_R=\Gamma/2$, the $\tau_2$ parts of the two leads cancel and the $\tau_1$ parts add:

$$
\Sigma=-\frac{\Gamma}{s}\left(E-\Delta\cos\frac{\phi}{2}\,\tau_1\right).
$$

The dot matrix is thus

$$
E-\varepsilon_0\tau_3-\Sigma=E\left(1+\frac{\Gamma}{s}\right)-\varepsilon_0\tau_3-\frac{\Gamma\Delta\cos(\phi/2)}{s}\tau_1 .
$$

Setting its determinant to zero, with $c=|\cos(\phi/2)|$, gives

$$
E^2\left(1+\frac{\Gamma}{s}\right)^2=\varepsilon_0^2+\frac{\Gamma^2\Delta^2c^2}{s^2}. \tag{1}
$$

To count the roots, expand the square and collect the terms with $\Gamma^2/s^2$. Because $E^2=\Delta^2-s^2$,

$$
E^2-\Delta^2c^2=\Delta^2\sin^2(\phi/2)-s^2 ,
$$

and (1) becomes $g(E)=0$ with

$$
g(E)=E^2+\frac{2\Gamma E^2}{s}+\Gamma^2\left[\frac{\Delta^2\sin^2(\phi/2)}{s^2}-1\right]-\varepsilon_0^2. \tag{2}
$$

As $E$ rises from $0$ to $\Delta$, $s$ falls from $\Delta$ to $0$. The first two terms of $g$ rise strictly and the bracket does not fall, so $g$ rises strictly. It starts at $g(0)=-\Gamma^2c^2-\varepsilon_0^2\le0$ and diverges to $+\infty$ at the gap edge, even at $\phi=0$, because of the term $2\Gamma E^2/s$.

There is therefore exactly one root with $0\le E<\Delta$. Equation (1) contains only $E^2$, so the levels are one pair $\pm E$. The pair meets at zero only if $\varepsilon_0=0$ and $\phi=\pi$ (modulo $2\pi$). The positive value is the energy needed to add one quasiparticle of spin up. The negative one, read as a hole, describes the spin-down quasiparticle of the same energy.

### 2. The level on resonance

For $\varepsilon_0=0$, multiply (1) by $s^2$ and take the positive square root:

$$
E(s+\Gamma)=\Gamma\Delta c,\qquad\text{or}\qquad E=\frac{\Gamma\Delta c}{s+\Gamma}. \tag{3}
$$

Multiplication by $s^2$ adds a false solution $s=0$, $E=\Delta$ at $\phi=0$. It is discarded, since $g$ diverges there.

**Weak coupling.** If $\Gamma\ll\Delta$, then $E$ is at most of order $\Gamma$, so $s=\Delta$ up to terms of order $\Gamma^2/\Delta$. Hence

$$
E\simeq\frac{\Gamma c}{1+\Gamma/\Delta}\simeq\Gamma\left|\cos\frac{\phi}{2}\right|\left(1-\frac{\Gamma}{\Delta}\right).
$$

The leads act as a source of pairing of strength $\Gamma\cos(\phi/2)$ on the dot. The correction comes from the energy dependence of $\Sigma$: part of the quasiparticle lives in the leads.

**Strong coupling.** If $\Gamma\gg\Delta$, write $E=\Delta c/(1+s/\Gamma)$. To leading order $E=\Delta c$, so $s=\Delta|\sin(\phi/2)|$, and

$$
E\simeq\Delta\left|\cos\frac{\phi}{2}\right|\left(1-\frac{\Delta}{\Gamma}\left|\sin\frac{\phi}{2}\right|\right).
$$

The width of the resonance has dropped out of the leading term, and the gap sets the scale.

This expansion needs $|\sin(\phi/2)|\gg\Delta/\Gamma$. At $\phi=0$ its correction vanishes and the next order decides. There $s$ is small, $E\simeq\Delta-s^2/(2\Delta)$, and (3) becomes

$$
\left(1-\frac{s^2}{2\Delta^2}\right)\left(1+\frac{s}{\Gamma}\right)\simeq1
\;\Rightarrow\;\frac{s}{\Gamma}\simeq\frac{s^2}{2\Delta^2}
\;\Rightarrow\;s\simeq\frac{2\Delta^2}{\Gamma},\qquad
\Delta-E\simeq\frac{2\Delta^3}{\Gamma^2}.
$$

The level approaches the gap edge but stays below it at any finite $\Gamma$.

**In between.** Take $c>0$, so that $0<s<\Delta$. Equation (3) then gives $E>\Gamma\Delta c/(\Gamma+\Delta)$ and $E<\Delta c$. If $\Gamma\ge\Delta$, the second bound also implies $E<\Gamma c$. If $\Gamma<\Delta$, evaluate $g$ at the trial energy $\Gamma c$, where $s_1^2=\Delta^2-\Gamma^2c^2$:

$$
\frac{s_1^2\,g(\Gamma c)}{\Gamma^2c^2}=(s_1+\Gamma)^2-\Delta^2 .
$$

This is positive if $s_1>\Delta-\Gamma$, which holds because

$$
s_1^2-(\Delta-\Gamma)^2=\Gamma\left[2\Delta-\Gamma(1+c^2)\right]>0 .
$$

Since $g$ rises, the root lies below $\Gamma c$. Altogether

$$
\frac{\Gamma\Delta}{\Gamma+\Delta}\,c<E<\min(\Gamma,\Delta)\,c. \tag{4}
$$

The level also grows with $\Gamma$ at fixed $\phi$. Divide (3) by $\Gamma$ to get $E(1+s/\Gamma)=\Delta c$. If $\Gamma$ is raised while $E$ is kept at its old value, the left side becomes too small. This means $g<0$, so the new root is higher. The level thus moves steadily from the first limit to the second.

### 3. Numbers

For $\Gamma=\Delta=0.2$ meV and $\phi=\pi/2$, the solution has $s=0.1861$ meV. Equation (3) confirms it:

$$
E=\frac{0.2\times0.14142}{0.1861+0.2}\ \text{meV}=0.0733\ \text{meV},
$$

which corresponds to a frequency $E/h=17.7$ GHz. All on-resonance levels, in meV, are:

| $\Gamma$ | $\phi$ | $\Gamma c$ | $\Delta c$ | $E$ |
|---|---|---|---|---|
| 0.02 | 0 | 0.0200 | 0.2000 | 0.0183 |
| 0.02 | $\pi/2$ | 0.0141 | 0.1414 | 0.0129 |
| 0.2 | 0 | 0.2000 | 0.2000 | 0.1087 |
| 0.2 | $\pi/2$ | 0.1414 | 0.1414 | 0.0733 |
| 2 | 0 | 2.0000 | 0.2000 | 0.1962 |
| 2 | $\pi/2$ | 1.4142 | 0.1414 | 0.1315 |

At $\phi=\pi/2$ the smallest width gives a level 9% below $\Gamma c$, and the largest gives one 7% below $\Delta c$. The first corrections predict 10% and 7%. At $\phi=0$ and $\Gamma=2$ meV the level lies 0.0038 meV below the gap edge, against $2\Delta^3/\Gamma^2=0.004$ meV.

At $\Gamma=\Delta$ neither limit is useful: the level is little more than half of either. Nor is its phase dependence a pure cosine. By (3), $E/c=\Gamma\Delta/(s+\Gamma)$, and $s$ is smaller at $\phi=0$ (0.168 meV) than at $\phi=\pi/2$ (0.186 meV), so the level at $\phi=0$ is relatively higher.

As a test of (1), each lead was replaced by a set of discrete levels, $0.15\Delta$ apart near the Fermi energy and more widely spaced further out, reaching beyond $10^4\Delta$, and the full matrix was diagonalized. At $\phi=\pi/2$ this gives 0.01288, 0.07326 and 0.13151 meV for the three widths, equal to the roots of (1) to the digits shown.

### 4. The effect of repulsion

Add $U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)$, with $n_\sigma=d_\sigma^\dagger d_\sigma$. This form keeps the dot at the particle-hole symmetric point. Two properties of the noninteracting state are needed; take $|\phi|<\pi$, so that $\cos(\phi/2)=c$.

**Dot weight.** On resonance the positive level has $\tau_1=+1$. In that channel the dot Green function is $1/m(E)$, with $m=E(1+\Gamma/s)-\Gamma\Delta c/s$. Its residue at the level is the weight $Z=1/m'$ of the state on the dot. With $ds/dE=-E/s$,

$$
m'=1+\frac{\Gamma}{s}+\frac{\Gamma E^2-\Gamma\Delta cE}{s^3}
=1+\frac{\Gamma}{s}-\frac{E^2}{s^2},\qquad
Z=\frac{s^2}{s^2+\Gamma s-E^2},
$$

where $\Gamma\Delta c=E(s+\Gamma)$ was used.

**Pair amplitude.** In the ground state all negative-energy states are filled, so $\langle d_\downarrow d_\uparrow\rangle=\sum_{E_n<0}\psi_{n1}\psi_{n2}^*$, where 1 and 2 label the dot components. By completeness the same sum over all states is zero, so the filled part equals $-\tfrac12\sum_n\mathrm{sgn}(E_n)\psi_{n1}\psi_{n2}^*$. The symmetric integral $\int d\omega/[2\pi(i\omega-E_n)]$ equals $-\tfrac12\mathrm{sgn}(E_n)$. The amplitude is therefore $\int(d\omega/2\pi)\,G_{12}(i\omega)$. Inverting the dot matrix at $E=i\omega$ gives $\langle d_\downarrow d_\uparrow\rangle=-F$, with

$$
F=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\frac{B}{\omega^2A^2+B^2},\qquad
A=1+\frac{\Gamma}{\sqrt{\Delta^2+\omega^2}},\quad
B=\frac{\Gamma\Delta c}{\sqrt{\Delta^2+\omega^2}}.
$$

**Energy shift.** On resonance $\langle n_\sigma\rangle=\tfrac12$ in the ground state, and Wick's theorem gives the repulsion energy $UF^2$. Now add a spin-up quasiparticle. Each dot component of its state has weight $Z/2$. Thus $\langle n_\uparrow\rangle$ rises by $Z/2$, $\langle n_\downarrow\rangle$ falls by $Z/2$, and the pair amplitude changes from $-F$ to $-F+Z/2$. The excitation energy changes by

$$
\delta E=U\left[-\frac{Z^2}{4}+\left(F-\frac Z2\right)^2-F^2\right]=-UZF. \tag{5}
$$

Repulsion lowers the cost of a single quasiparticle, because the quasiparticle reduces the double occupation of the dot: $\langle n_\uparrow\rangle+\langle n_\downarrow\rangle$ is unchanged, so $\langle n_\uparrow n_\downarrow\rangle$ falls from $\tfrac14+F^2$ to $\tfrac14+F^2-ZF$. Equation (5) was tested on a small system that can be diagonalized with repulsion included: a dot joined to one superconducting site on each side, with site energies zero, hopping $0.4\Delta$ and $\phi=1.2$. The slope $dE/dU$ at $U=0$ and $-ZF$ are both $-0.271017$.

At $\phi=\pi/2$ and $U=2$ meV:

| $\Gamma$ (meV) | $Z$ | $F$ | $-UZF$ (meV) | $U/(\pi\Gamma)$ |
|---|---|---|---|---|
| 0.02 | 0.91 | 0.44 | −0.80 | 32 |
| 0.2 | 0.52 | 0.24 | −0.25 | 3.2 |
| 2 | 0.074 | 0.065 | −0.010 | 0.32 |

For the two smaller widths the shift exceeds the level energy itself. First order is then no estimate of the true level; it shows that the noninteracting model cannot be used. For $\Gamma=2$ meV the shift is about 7% of $E=0.1315$ meV, and $U/(\pi\Gamma)$, the repulsion times the normal density of states at resonance, is below one. There the model is a reasonable start, except near $\phi=\pi$. The noninteracting level vanishes at that phase, but the shift does not: it is still about −0.008 meV. To first order, the state with one quasiparticle therefore becomes the ground state for $\phi$ between about $0.97\pi$ and $1.03\pi$, which the noninteracting model misses.

### The model beside a real dot

The values $\Delta=0.2$, $U=2$ and a level spacing of 4 meV are rough typical ones for a small quantum dot in an InAs nanowire with aluminium contacts. For such a dot the weak-coupling law is a property of the model, not a prediction, unless the repulsion is strongly screened: at $\Gamma=0.02$ meV, first order already cancels the level at $\phi=\pi/2$ for $U\approx0.03$ meV. Temperature matters at this width too. At 50 mK and $\phi=\pi/2$ the noninteracting model gives each of the two quasiparticle states, spin up and spin down, a thermal occupation of 0.05, against less than $10^{-7}$ for the two larger widths.

The width of 2 meV is large for a single-level description, since the full width $2\Gamma$ equals the level spacing. Diagonalization with a second level at 4 meV, coupled equally strongly but with opposite sign to the right lead, lifts the crossing at $\phi=\pi$ from zero to 0.081 meV. The first level was held at the Fermi energy in this comparison. That is 40% of the gap. At $\phi=\pi/2$ the second level has a smaller effect, raising the bound level by 9%, from 0.132 to 0.143 meV. These numbers belong to this one arrangement. A second level coupled with the same sign to both leads leaves the crossing at zero. With two neighbours of opposite sign, at $+4$ and $-4$ meV, their effects cancel at $\phi=\pi$, the crossing stays at zero, and the level at $\phi=\pi/2$ falls to 0.127 meV; with the neighbours at $+4$ and $-5$ meV the crossing is lifted to 0.017 meV. At this width the neighbouring levels can thus change the result near $\phi=\pi$ by a large part of the gap, by an amount that depends on their positions and signs, which the single-level model does not contain.

## Variation 1: a detuned level

*How does $\varepsilon_0\ne0$ change the two limits?*

For $\Gamma,|\varepsilon_0|\ll\Delta$, put $s\simeq\Delta$ in (1) and drop $\Gamma/\Delta$ beside one:

$$
E\simeq\sqrt{\varepsilon_0^2+\Gamma^2\cos^2(\phi/2)} .
$$

In the opposite limit, neglect the first two terms of (2). Then $s^2=T\Delta^2\sin^2(\phi/2)$, and

$$
E\simeq\Delta\sqrt{1-T\sin^2(\phi/2)},\qquad T=\frac{\Gamma^2}{\Gamma^2+\varepsilon_0^2}.
$$

Here $T$ is the normal-state transmission at the Fermi energy. With this $s$, the neglected term $2\Gamma E^2/s$ is small beside $\Gamma^2+\varepsilon_0^2$ if $\sqrt{\Gamma^2+\varepsilon_0^2}\gg2\Delta/|\sin(\phi/2)|$; the term $E^2$ is then small as well.

At $\phi=\pi$ the induced pairing vanishes and (1) reduces to $E=|\varepsilon_0|/(1+\Gamma/s)$. For $\Gamma=0.2$ meV and $\varepsilon_0=0.1$ meV this gives $E=0.049$ meV. The crossing at zero is gone, and the leads have roughly halved the bare level energy.

## Variation 2: unequal couplings

*Let $\Gamma_L=\Gamma(1+a)/2$ and $\Gamma_R=\Gamma(1-a)/2$, with $\varepsilon_0=0$. What happens at $\phi=\pi$?*

In the upper right element of the dot matrix, $\cos(\phi/2)$ is replaced by

$$
\frac{(1+a)e^{i\phi/2}+(1-a)e^{-i\phi/2}}{2}=\cos\frac\phi2+ia\sin\frac\phi2 .
$$

The determinant contains its squared modulus, so (3) and (4) hold with

$$
c\;\to\;\sqrt{\cos^2(\phi/2)+a^2\sin^2(\phi/2)} .
$$

At $\phi=\pi$ this equals $|a|$. For small $|a|$ the level is low, $s\simeq\Delta$, and

$$
E\simeq|a|\,\frac{\Gamma\Delta}{\Gamma+\Delta}.
$$

With $a=0.1$ and $\Gamma=\Delta=0.2$ meV this is 0.010 meV. Diagonalization with discrete leads gives 0.0018, 0.0100 and 0.0182 meV for $\Gamma=0.02$, $0.2$ and $2$ meV, in agreement with the formula. A zero-energy crossing at $\phi=\pi$ thus requires equal couplings as well as resonance.

## Computed results

```
gap Delta = 0.200 meV = 48.36 GHz
charging energy U = 2.0 meV
dot level spacing = 4.0 meV
temperature = 50 mK, kT = 0.00431 meV
largest error of level equation vs explicit leads = 2.0e-05 Delta
two-site check: dE/dU many-body = -0.271017, -Z F = -0.271017
--- Gamma = 0.02 meV, Gamma/Delta = 0.1
phi=0: E = 0.01825 meV = 4.41 GHz, s = 0.19917 meV
  Gamma cos = 0.02000, Delta cos = 0.20000, lower bound = 0.01818 meV
phi=pi/2: E = 0.01288 meV = 3.11 GHz, s = 0.19958 meV
  Gamma cos = 0.01414, Delta cos = 0.14142, lower bound = 0.01286 meV
phi=pi/2: explicit-lead E = 0.01288 meV, Z = 0.9124, F = 0.4394
  first-order repulsion shift = -0.8018 meV, U/(pi Gamma) = 31.83
  U that would cancel E at first order = 0.032 meV
  thermal occupation of level = 4.79e-02
phi=pi: E with 10% asymmetry (GL-GR)/Gamma = 0.00182 meV
phi=pi: E with second dot level = 0.00009 meV
--- Gamma = 0.20 meV, Gamma/Delta = 1.0
phi=0: E = 0.10874 meV = 26.29 GHz, s = 0.16786 meV
  Gamma cos = 0.20000, Delta cos = 0.20000, lower bound = 0.10000 meV
phi=pi/2: E = 0.07326 meV = 17.71 GHz, s = 0.18610 meV
  Gamma cos = 0.14142, Delta cos = 0.14142, lower bound = 0.07071 meV
phi=pi/2: explicit-lead E = 0.07326 meV, Z = 0.5209, F = 0.2402
  first-order repulsion shift = -0.2503 meV, U/(pi Gamma) = 3.18
  U that would cancel E at first order = 0.585 meV
  thermal occupation of level = 4.13e-08
phi=pi: E with 10% asymmetry (GL-GR)/Gamma = 0.01001 meV
phi=pi: E with second dot level = 0.00499 meV
--- Gamma = 2.00 meV, Gamma/Delta = 10.0
phi=0: E = 0.19619 meV = 47.44 GHz, s = 0.03886 meV
  Gamma cos = 2.00000, Delta cos = 0.20000, lower bound = 0.18182 meV
phi=pi/2: E = 0.13151 meV = 31.80 GHz, s = 0.15068 meV
  Gamma cos = 1.41421, Delta cos = 0.14142, lower bound = 0.12856 meV
phi=pi/2: explicit-lead E = 0.13151 meV, Z = 0.0740, F = 0.0648
  first-order repulsion shift = -0.0096 meV, U/(pi Gamma) = 0.32
  U that would cancel E at first order = 27.441 meV
  thermal occupation of level = 5.55e-14
phi=pi: E with 10% asymmetry (GL-GR)/Gamma = 0.01819 meV
phi=pi: E with second dot level = 0.08070 meV
Gamma = 0.20 meV, eps0 = 0.10 meV, phi=pi: E = 0.04922 meV
```
